# The lowest excitation of free xenon, radon and oganesson atoms: a program that tests the result

```python
# Result under test: the lowest np -> (n+1)s excitation X of free Xe, Rn, Og
# obeys X = I - B and is lowered by scalar relativity and spin-orbit coupling.
# I: np3/2 ionization energy; B: binding of the added s electron to the ion.
# Method: all-electron radial LDA with three Hamiltonians:
#   "nr" nonrelativistic, "sf" spin-free Dirac, "full" Dirac-Coulomb.
# P = r * large radial function, kappa = Dirac quantum number, atomic units.
import numpy as np
from scipy.special import erf
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, dft

C = 1.0 / fine_structure
EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0]
STEP = 0.04
R = np.exp(np.arange(-16.0, 4.4, STEP))
WT = R * STEP
# Coulomb kernel 1/max(r,r'); the diagonal carries the kink correction
KERNEL = 1.0 / np.maximum.outer(R, R)
KERNEL[np.diag_indices(len(R))] *= 1.0 - STEP / 12.0
KAPPAS = (-1, 1, -2, 2, -3, 3, -4)
SIZE = {-1: 36, 1: 36, -2: 30, 2: 26, -3: 26, 3: 21, -4: 21}


def raw_basis(kappa, level, start=0.01):
    """Gaussian functions P and the functions Q spanning the small part."""
    l = kappa if kappa > 0 else -kappa - 1
    expo = start * (1, 1, 2, 4)[l] * 2.0 ** np.arange(SIZE[kappa])
    r = R[:, None]
    P = r ** (l + 1) * np.exp(-expo * r**2)
    P /= np.sqrt(WT @ P**2)
    dP = ((l + 1) / r - 2 * expo * r) * P
    if level == "full":
        return P, dP + kappa * P / r
    return P, np.vstack([dP - P / r, np.sqrt(l * (l + 1)) * P / r])


def orthonormalizer(F, w):
    return np.linalg.inv(np.linalg.cholesky(F.T @ (w[:, None] * F))).T


def make_channel(kappa, level, start=0.01):
    P, Q = raw_basis(kappa, level, start)
    parts = len(Q) // len(R)
    w = np.tile(WT, parts)
    X = orthonormalizer(P, WT)
    g, Qx = P @ X, Q @ X
    if level == "nr":
        return dict(level=level, g=g, T=0.5 * Qx.T @ (w[:, None] * Qx))
    f = Q @ orthonormalizer(Q, w)
    return dict(level=level, g=g, f=f, w=w, parts=parts,
                K=C * Qx.T @ (w[:, None] * f))


def make_set(level, start=0.01):
    return {k: make_channel(k, level, start) for k in KAPPAS}


def solve(ch, V, count):
    """Lowest electron levels and their radial densities."""
    g = ch["g"]
    A = g.T @ ((WT * V)[:, None] * g)
    if ch["level"] == "nr":
        e, c = np.linalg.eigh(ch["T"] + A)
        return e[:count], (g @ c[:, :count]) ** 2
    f, n = ch["f"], g.shape[1]
    VV = np.tile(V, ch["parts"])
    B = f.T @ ((ch["w"] * VV)[:, None] * f) - 2 * C**2 * np.eye(n)
    e, c = np.linalg.eigh(np.block([[A, ch["K"]], [ch["K"].T, B]]))
    c = c[:, n:n + count]          # skip the n negative-energy states
    small = (f @ c[n:]) ** 2
    small = small.reshape(ch["parts"], len(R), count).sum(axis=0)
    return e[n:n + count], (g @ c[:n]) ** 2 + small


def lda(rho, correlation=True):
    """Energy per electron and potential: Slater exchange, PW92 correlation."""
    rho = np.maximum(rho, 1e-40)
    ex = -0.75 * (3 * rho / np.pi) ** (1 / 3)
    if not correlation:
        return ex, 4 * ex / 3
    rs = (3 / (4 * np.pi * rho)) ** (1 / 3)
    s = np.sqrt(rs)
    a, a1, b1, b2, b3, b4 = 0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    q = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq = a * (b1 / s + 2 * b2 + 3 * b3 * s + 4 * b4 * rs)
    log = np.log1p(1 / q)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dq / (q**2 + q)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def occupations(shells, hole=0.0, extra=0.0):
    occ = {}
    for l, n in enumerate(shells):
        for k in ((-1,) if l == 0 else (l, -l - 1)):
            if n:
                occ[k] = [2.0 * abs(k)] * n
    if hole:
        occ[-2][-1] -= hole
    if extra:
        occ[-1].append(extra)
    return occ


def scf(vnuc, channels, occ, v, correlation=True):
    """Self-consistent field with Anderson mixing of r*v."""
    us, rs = [], []
    for _ in range(120):
        rho, band, eps, radius = np.zeros_like(R), 0.0, {}, {}
        for k, f in occ.items():
            e, d = solve(channels[k], vnuc + v, len(f))
            eps[k], radius[k] = e, (WT * R) @ d
            rho += d @ np.array(f)
            band += e @ np.array(f)
        vh = KERNEL @ (WT * rho)
        exc, vxc = lda(rho / (4 * np.pi * R**2), correlation)
        energy = band + WT @ (rho * (0.5 * vh + exc - v))
        res = R * (vh + vxc - v)
        if np.max(np.abs(res)) < 2e-6:
            return dict(E=energy, eps=eps, radius=radius, v=v)
        us, rs = (us + [R * v])[-7:], (rs + [res])[-7:]
        new = us[-1] + 0.4 * rs[-1]
        if len(us) > 1:
            dr = np.array([x - rs[-1] for x in rs[:-1]]).T
            du = np.array([x - us[-1] for x in us[:-1]]).T
            coef = np.linalg.lstsq(dr, -rs[-1], rcond=1e-9)[0]
            new = new + (du + 0.4 * dr) @ coef
        v = new / R
    raise AssertionError("self-consistency not reached")


def start_potential(Z):
    phi = 1 / (1 + 0.536 * R * Z ** (1 / 3) / 0.885) ** 2
    return (Z - 1) * (1 - phi) / R


def nucleus(Z, A):
    rms = (0.836 * A ** (1 / 3) + 0.570) * 1e-15 / BOHR
    return -Z * erf(np.sqrt(1.5) / rms * R) / R


sets = {level: make_set(level) for level in ("nr", "sf", "full")}

# Test: one-electron Dirac levels against the Sommerfeld formula
worst = 0.0
for Z, n, k in ((54, 1, -1), (54, 2, 1), (54, 2, -2), (118, 2, -2)):
    za = Z / C
    x = za / (n - abs(k) + np.sqrt(k * k - za**2))
    exact = C**2 * (1 / np.sqrt(1 + x * x) - 1)
    got = solve(sets["full"][k], -Z / R, 1)[0][0]
    worst = max(worst, abs(got / exact - 1))
assert worst < 3e-5
print(f"Sommerfeld test, largest relative error: {worst:.1e}")

# Test: what removing spin-orbit coupling takes out of the matrix, V = -1/r
for k in (1, -2, 2, -3):
    P, Qf = raw_basis(k, "full")
    _, Qs = raw_basis(k, "sf")
    P, Qf, Qs = P[:, :18], Qf[:, :18], Qs[:, :18]
    wf = -WT / R
    diff = wf @ Qf**2 - np.tile(wf, 2) @ Qs**2
    formula = -(1 + k) * (WT / R**3) @ P**2
    assert np.allclose(diff, formula, rtol=1e-7)

# Test: radial code against a three-dimensional Gaussian calculation of Ne
ne = scf(-10 / R, sets["nr"], occupations((2, 1, 0, 0)), start_potential(10))
shells = [[0, [0.08 * 2.0**i, 1.0]] for i in range(26)]
shells += [[1, [0.08 * 2.0**i, 1.0]] for i in range(16)]
mol = gto.M(atom="Ne 0 0 0", basis={"Ne": shells}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda_x,lda_c_pw"
ne_ref = mf.kernel()
assert mf.converged and abs(ne["E"] - ne_ref) < 3e-4
print(f"Ne total energy, radial / 3D: {ne['E']:.5f} / {ne_ref:.5f} hartree")

ATOMS = {"Xe": (54, 132, (5, 4, 2, 0)), "Rn": (86, 222, (6, 5, 3, 1)),
         "Og": (118, 294, (7, 6, 4, 2))}
I, X, B, ratio, ground = {}, {}, {}, {}, {}
print("LDA energies in eV: I ionization, X excitation, B binding of s")
for name, (Z, A, sh) in ATOMS.items():
    vn = nucleus(Z, A)
    v = start_potential(Z)
    for level in ("nr", "sf", "full"):
        g = scf(vn, sets[level], occupations(sh), v)
        v = g["v"]
        ion = scf(vn, sets[level], occupations(sh, 1), v)
        exc = scf(vn, sets[level], occupations(sh, 1, 1), v)
        key = name, level
        ground[key] = g
        I[key] = (ion["E"] - g["E"]) * EV
        X[key] = (exc["E"] - g["E"]) * EV
        B[key] = (ion["E"] - exc["E"]) * EV
        print(f"{name} {level:4s} I={I[key]:.3f} X={X[key]:.3f} B={B[key]:.3f}")
    # Transition state: orbital energies at half occupation
    th = scf(vn, sets["full"], occupations(sh, 0.5), v)
    tx = scf(vn, sets["full"], occupations(sh, 0.5, 0.5), v)
    i_ts = -th["eps"][-2][-1] * EV
    x_ts = (tx["eps"][-1][-1] - tx["eps"][-2][-1]) * EV
    assert abs(i_ts - I[name, "full"]) < 0.1
    assert abs(x_ts - X[name, "full"]) < 0.1
    print(f"{name} transition state: I={i_ts:.3f} X={x_ts:.3f} eV")
    # Rise of p3/2 as a fraction of the splitting, in one frozen potential
    vf = vn + ground[name, "sf"]["v"]
    p_sf = solve(sets["sf"][-2], vf, sh[1])[0][-1]
    p1 = solve(sets["full"][1], vf, sh[1])[0][-1]
    p3 = solve(sets["full"][-2], vf, sh[1])[0][-1]
    ratio[name] = (p3 - p_sf) / (p3 - p1)
    print(f"{name} frozen potential: splitting={(p3 - p1) * EV:.3f} eV, "
          f"p3/2 rise={(p3 - p_sf) * EV:.3f} eV, fraction={ratio[name]:.3f}")

assert abs(ratio["Xe"] - 1 / 3) < 0.08
assert abs(ratio["Og"] - 1 / 3) > abs(ratio["Xe"] - 1 / 3)

print("Relativistic changes in eV (scalar: sf - nr; spin-orbit: full - sf)")
spin_orbit = {}
for name in ATOMS:
    for label, a, b in (("scalar", "nr", "sf"), ("spin-orbit", "sf", "full")):
        dI, dX, dB = (q[name, b] - q[name, a] for q in (I, X, B))
        print(f"{name} {label:10s} dI={dI:+.3f} dX={dX:+.3f} dB={dB:+.3f}")
    spin_orbit[name] = dX
assert X["Xe", "full"] > X["Rn", "full"] > X["Og", "full"] > 0
assert 0 > spin_orbit["Xe"] > spin_orbit["Rn"] > spin_orbit["Og"]
assert X["Og", "nr"] - X["Og", "full"] > 1.0

print("Ground-state np orbitals, full Dirac")
for name in ATOMS:
    g = ground[name, "full"]
    e1, e3 = g["eps"][1][-1] * EV, g["eps"][-2][-1] * EV
    r1, r3 = g["radius"][1][-1], g["radius"][-2][-1]
    print(f"{name} e(p1/2)={e1:.3f} e(p3/2)={e3:.3f} eV, "
          f"mean r: {r1:.3f}, {r3:.3f} bohr")

# Size of the correlation functional and of the basis error, for Og
Z, A, sh = ATOMS["Og"]
vn, v = nucleus(Z, A), ground["Og", "full"]["v"]


def excitation(channels, correlation):
    lo = scf(vn, channels, occupations(sh), v, correlation)
    hi = scf(vn, channels, occupations(sh, 1, 1), v, correlation)
    return (hi["E"] - lo["E"]) * EV


x_only = excitation(sets["full"], False)
shifted = excitation(make_set("full", 0.007), True)
assert abs(shifted - X["Og", "full"]) < 0.01
print(f"Og X with exchange only: {x_only:.3f} eV")
print(f"Og X change with shifted basis: {shifted - X['Og', 'full']:+.5f} eV")
print("tests ok")
```

Output:

```
Sommerfeld test, largest relative error: 5.9e-07
Ne total energy, radial / 3D: -128.22991 / -128.22992 hartree
LDA energies in eV: I ionization, X excitation, B binding of s
Xe nr   I=12.715 X=8.999 B=3.716
Xe sf   I=12.703 X=8.846 B=3.858
Xe full I=12.258 X=8.406 B=3.852
Xe transition state: I=12.217 X=8.388 eV
Xe frozen potential: splitting=1.269 eV, p3/2 rise=0.395 eV, fraction=0.311
Rn nr   I=11.953 X=8.365 B=3.589
Rn sf   I=11.986 X=7.970 B=4.016
Rn full I=10.873 X=6.866 B=4.007
Rn transition state: I=10.835 X=6.849 eV
Rn frozen potential: splitting=3.637 eV, p3/2 rise=0.985 eV, fraction=0.271
Og nr   I=11.077 X=7.690 B=3.387
Og sf   I=11.197 X=6.699 B=4.498
Og full I=9.157 X=4.643 B=4.514
Og transition state: I=9.120 X=4.633 eV
Og frozen potential: splitting=9.380 eV, p3/2 rise=1.809 eV, fraction=0.193
Relativistic changes in eV (scalar: sf - nr; spin-orbit: full - sf)
Xe scalar     dI=-0.012 dX=-0.154 dB=+0.142
Xe spin-orbit dI=-0.446 dX=-0.440 dB=-0.006
Rn scalar     dI=+0.033 dX=-0.395 dB=+0.428
Rn spin-orbit dI=-1.113 dX=-1.104 dB=-0.009
Og scalar     dI=+0.120 dX=-0.991 dB=+1.111
Og spin-orbit dI=-2.040 dX=-2.056 dB=+0.016
Ground-state np orbitals, full Dirac
Xe e(p1/2)=-9.263 e(p3/2)=-7.994 eV, mean r: 2.228, 2.351 bohr
Rn e(p1/2)=-10.576 e(p3/2)=-6.956 eV, mean r: 2.228, 2.594 bohr
Og e(p1/2)=-14.867 e(p3/2)=-5.702 eV, mean r: 2.089, 2.969 bohr
Og X with exchange only: 4.260 eV
Og X change with shifted basis: -0.00030 eV
tests ok
```
